# Half-Occupation Estimate of a Defect Level in a Charged Sheet: test program

```python
# Result under test: for a smooth self-consistent energy E(n), 0 <= n <= 1,
#   E(1) - E(0) = eps(1/2) + E'''(1/2)/24 + E^(5)(1/2)/1920 + ...
# n: occupation of the added defect electron; eps = dE/dn: its eigenvalue.
# Curvature C = E''. Constant C cancels; variation of C gives the error.
# Model: two opposite-spin electrons in a periodic screened 2D sheet.
# a: removed fraction of orbital self-interaction. Units: eV and nm.
# alpha: spurious image energy of one unit charge in the periodic cell.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.integrate import quad

MASS = 0.5
SCREEN = 4.0
KAPPA = 1.5
KAPPA_STATIC = 2.5
DEPTH = 1.2
SHALLOW = 0.9
WELL_WIDTH = 0.7
CORE_WIDTH = 0.3
IMAGE_WIDTH = 0.4
GAP = 2.0
LATTICE = 0.2
TEMPERATURE = 300.0
A_MAIN = 0.5
T0 = const.hbar**2 / (2 * MASS * const.m_e * const.e) * 1e18
COULOMB = const.e / (2 * const.epsilon_0) * 1e9


def image_energy(length, kappa):
    """Periodic minus isolated self-energy of a narrow unit charge."""
    m = int(7 / IMAGE_WIDTH * length / (2 * np.pi)) + 1
    k = 2 * np.pi / length * np.arange(-m, m + 1)
    g = np.hypot(k[:, None], k[None, :]).ravel()
    g = g[g > 1e-12]
    lattice_sum = np.sum(np.exp(-(g * IMAGE_WIDTH)**2)
                         / (g * (kappa + SCREEN * g))) / length**2
    integral = quad(lambda x: np.exp(-(x * IMAGE_WIDTH)**2)
                    / (kappa + SCREEN * x), 0, 12 / IMAGE_WIDTH,
                    epsabs=1e-12, limit=200)[0] / (2 * np.pi)
    return 0.5 * COULOMB * (lattice_sum - integral)


def build_cell(length=8.0, spacing=0.25, kappa=KAPPA, depth=DEPTH, gap=None):
    """Fourier grid projected on functions with full square symmetry."""
    size = int(round(length / spacing))
    step = length / size
    index = np.arange(size)
    fold = np.minimum(index, size - index)
    x, y = np.meshgrid(fold, fold, indexing="ij")
    label = (np.maximum(x, y) * size + np.minimum(x, y)).ravel()
    _, first, orbit, mult = np.unique(
        label, return_index=True, return_inverse=True, return_counts=True)
    orbit = orbit.ravel()
    count = len(mult)
    flat = np.zeros((count, size * size))
    flat[orbit, np.arange(size * size)] = 1 / np.sqrt(mult[orbit])
    k = 2 * np.pi * np.fft.fftfreq(size, step)
    g = np.hypot(k[:, None], k[None, :])
    kinetic = T0 * g**2
    if gap is not None:
        kinetic = np.sqrt(gap**2 / 4 + gap * kinetic) - gap / 2
    w = np.zeros_like(g)
    mask = g > 0
    w[mask] = COULOMB / (g[mask] * (kappa + SCREEN * g[mask]))
    transformed = np.fft.fft2(flat.reshape(count, size, size))

    def project(multiplier):
        applied = np.fft.ifft2(multiplier * transformed).real
        matrix = flat @ applied.reshape(count, -1).T
        return (matrix + matrix.T) / 2

    core = -np.fft.ifft2(w * np.exp(-(g * CORE_WIDTH)**2 / 2)).real / step**2
    r2 = ((x**2 + y**2) * step**2).ravel()[first]
    well = np.exp(-r2 / (2 * WELL_WIDTH**2))
    return dict(size=size, step=step, k=k, w=w, orbit=orbit, mult=mult,
                r2=r2, well=well, kin=project(kinetic),
                kernel=project(w) / step**2 / np.sqrt(np.outer(mult, mult)),
                ext=core.ravel()[first] - depth * well,
                alpha=image_energy(length, kappa))


def solve(cell, n, a=A_MAIN, lattice=0.0, well0=0.0):
    """Self-consistent energy and orbitals, with Anderson mixing."""
    count = len(cell["ext"])
    occ = np.array([1.0, n])
    pot = np.zeros(2 * count)
    old_pots, old_res = [], []
    converged = False
    for _ in range(120):
        orbitals, values = [], []
        for v in pot.reshape(2, count):
            e, c = eigh(cell["kin"] + np.diag(cell["ext"] + v),
                        subset_by_index=[0, 0])
            values.append(e[0])
            orbitals.append(c[:, 0])
        prob = np.array(orbitals)**2
        total = occ @ prob
        own = prob @ cell["kernel"]
        hartree = cell["kernel"] @ total
        shift = cell["well"] @ total - well0
        new = (hartree[None, :] - lattice * shift * cell["well"][None, :]
               - a * occ[:, None] * (own - 2 * cell["alpha"]))
        res = new.ravel() - pot
        if np.max(np.abs(res)) < 1e-10:
            converged = True
            break
        update = pot + 0.7 * res
        if old_pots:
            dr = np.array([res - q for q in old_res]).T
            dp = np.array([pot - q for q in old_pots]).T
            coeff = np.linalg.lstsq(dr, res, rcond=None)[0]
            update = update - (dp + 0.7 * dr) @ coeff
        old_pots = (old_pots + [pot])[-6:]
        old_res = (old_res + [res])[-6:]
        pot = update
    assert converged, "self-consistency not reached"
    one = np.array([c @ cell["kin"] @ c + cell["ext"] @ c**2
                    for c in orbitals])
    self_energy = np.sum(own * prob, axis=1) - 2 * cell["alpha"]
    energy = (occ @ one + total @ hartree / 2
              - a / 2 * np.sum(occ**2 * self_energy) - lattice * shift**2 / 2)
    return dict(E=energy, eps=values[1], prob=prob, orbital=orbitals[1],
                one=one)


def level_data(cell, a=A_MAIN):
    s0, sh, s1 = [solve(cell, n, a) for n in (0.0, 0.5, 1.0)]
    radius = np.sqrt(s1["prob"][1] @ cell["r2"])
    assert radius < 1.2 and s1["eps"] - 2 * cell["alpha"] < 0
    delta = s1["E"] - s0["E"]
    return dict(delta=delta, half=sh["eps"], error=delta - sh["eps"],
                curvature=s1["eps"] - s0["eps"], start=s0, end=s1,
                radius=radius)


# Main occupation path: total energies and eigenvalues are separate outputs.
cell = build_cell()
nodes = np.linspace(0, 1, 9)
path = [solve(cell, n) for n in nodes]
E = np.array([s["E"] for s in path])
eps = np.array([s["eps"] for s in path])
delta_E = E[-1] - E[0]
error = delta_E - eps[4]
poly = np.polynomial.Polynomial(np.polynomial.polynomial.polyfit(
    nodes - 0.5, eps, 8))
integral = poly.integ()(0.5) - poly.integ()(-0.5)
assert abs(integral - delta_E) < 1e-6
h = 0.02
slope = (solve(cell, 0.5 + h)["E"] - solve(cell, 0.5 - h)["E"]) / (2 * h)
assert abs(slope - eps[4]) < 1e-5
third = poly.deriv(2)(0)
fifth = poly.deriv(4)(0)
leading = third / 24
next_term = fifth / 1920
assert abs(error - leading - next_term) < 0.02 * abs(error) + 1e-6

# Exact curvature integral, using second differences of total energies only.
gauss, weights = np.polynomial.legendre.leggauss(3)
h = 0.04
curvature_error = 0.0
for left in (0.0, 0.5):
    for z, weight in zip(gauss, weights):
        n = left + (z + 1) / 4
        e_minus, e_mid, e_plus = [solve(cell, q)["E"]
                                  for q in (n - h, n, n + h)]
        curvature = (e_plus - 2 * e_mid + e_minus) / h**2
        factor = -n if left == 0 else 1 - n
        curvature_error += weight / 4 * factor * curvature
assert abs(curvature_error - error) < 0.03 * abs(error) + 2e-6
fine = np.linspace(-0.5, 0.5, 201)
curvatures = poly.deriv()(fine)
bound = np.ptp(curvatures) / 8
third_bound = np.max(np.abs(poly.deriv(2)(fine))) / 24
assert abs(error) <= bound + 1e-7
assert abs(error) <= third_bound + 1e-7

# Error for a smaller charge transfer centred on half occupation.
error_half = E[6] - E[2] - 0.5 * eps[4]
error_quarter = E[5] - E[3] - 0.25 * eps[4]
order = np.log2(abs(error_half / error_quarter))
assert abs(order - 3) < 0.1

# Different functionals and a shallower well.
fractions = [0.25, 0.5, 0.75, 1.0]
cases = [level_data(cell, a) for a in fractions]
shallow_cell = build_cell(depth=SHALLOW)
shallow = level_data(shallow_cell)

# Cell-size dependence and its correction.
lengths = [8.0, 12.0, 16.0]
cells = [cell, build_cell(12.0), build_cell(16.0)]
sizes = [cases[1], level_data(cells[1]), level_data(cells[2])]
raw = np.array([s["delta"] for s in sizes])
corrected = raw - np.array([c["alpha"] for c in cells])
half_corrected = np.array([s["half"] - c["alpha"]
                           for s, c in zip(sizes, cells)])
assert np.ptp(corrected) < 0.15 * np.ptp(raw)
assert np.ptp(half_corrected) < 0.15 * np.ptp(raw)
assert abs(sizes[0]["error"] - sizes[2]["error"]) < 0.05 * np.ptp(raw)
fine_cell = build_cell(spacing=0.2)
grid_change = (solve(fine_cell, 1)["E"] - solve(fine_cell, 0)["E"] - delta_E)
assert abs(grid_change) < 1e-3

# Lattice coordinate relaxed at every occupation, neutral geometry unchanged.
well0 = cell["well"] @ path[0]["prob"][0]
lat0, lath, lat1 = [solve(cell, n, lattice=LATTICE, well0=well0)
                    for n in (0.0, 0.5, 1.0)]
relaxed_delta = lat1["E"] - lat0["E"]
relaxed_error = relaxed_delta - lath["eps"]
relaxation = delta_E - relaxed_delta
x5, w5 = np.polynomial.legendre.leggauss(5)
relaxed_integral = sum(w / 2 * solve(cell, (x + 1) / 2, lattice=LATTICE,
                                    well0=well0)["eps"]
                       for x, w in zip(x5, w5))
assert abs(lat0["E"] - E[0]) < 1e-8
assert abs(relaxed_integral - relaxed_delta) < 1e-6
assert relaxation > 0 and abs(relaxed_error) < 0.2 * relaxation

# Correlated two-electron reference in a localized basis on the full grid.
size, orbit = cell["size"], cell["orbit"]
fourier = np.fft.fft(np.eye(size), axis=0)
t1 = np.fft.ifft(cell["k"][:, None]**2 * fourier, axis=0).real
kin_full = T0 * (np.kron(t1, np.eye(size)) + np.kron(np.eye(size), t1))
trap = T0 * cell["r2"][orbit] / 0.35**2
_, oscillator = eigh(kin_full + np.diag(trap), subset_by_index=[0, 35])
hf_orbital = cases[3]["end"]["orbital"][orbit] / np.sqrt(cell["mult"][orbit])
basis = np.linalg.qr(np.column_stack([hf_orbital, oscillator]))[0]
h_full = kin_full + np.diag(cell["ext"][orbit])
h_basis = basis.T @ h_full @ basis


def correlated_energy(m):
    b = basis[:, :m]
    pairs = np.einsum("gi,gk->ikg", b, b).reshape(m * m, size, size)
    potential = np.fft.ifft2(cell["w"] * np.fft.fft2(pairs)).real
    repulsion = (pairs.reshape(m * m, -1)
                 @ potential.reshape(m * m, -1).T / cell["step"]**2)
    repulsion = repulsion.reshape(m, m, m, m).transpose(0, 2, 1, 3)
    hb = h_basis[:m, :m]
    matrix = (np.kron(hb, np.eye(m)) + np.kron(np.eye(m), hb)
              + repulsion.reshape(m * m, m * m))
    return eigh(matrix, eigvals_only=True, subset_by_index=[0, 0])[0]


ci_small, ci_large = correlated_energy(22), correlated_energy(37)
one_electron = cases[3]["start"]["one"][0]
ci_level = ci_large - one_electron
hf_level = cases[3]["delta"] - cell["alpha"]
assert ci_large <= ci_small + 1e-9
assert ci_level <= hf_level + 1e-8
assert abs(ci_small - ci_large) < 5e-3

# Other changes to the model. The static constant also screens the removed
# self-interaction, so static_shift does not size the slow polar response.
band_cell = build_cell(gap=GAP)
band_shift = solve(band_cell, 1)["E"] - solve(band_cell, 0)["E"] - delta_E
static_cell = build_cell(kappa=KAPPA_STATIC)
static_level = (solve(static_cell, 1)["E"] - solve(static_cell, 0)["E"]
                - static_cell["alpha"])
static_shift = static_level - corrected[0]
entropy = const.k * TEMPERATURE / const.e * np.log(2)

print(f"Inputs: mass {MASS} m_e; screening length {SCREEN} nm")
print(f"Environment constant: fast {KAPPA}, static {KAPPA_STATIC}")
print(f"Well depth {DEPTH} eV, width {WELL_WIDTH} nm; core {CORE_WIDTH} nm")
print(f"Main cell side {lengths[0]} nm; grid spacing {cell['step']} nm")
print(f"Main self-interaction removal a = {A_MAIN}")
print("Main raw-cell results, before image correction:")
for i in (0, 2, 4, 6, 8):
    print(f"n={nodes[i]:.2f}: E={E[i]:.6f} eV, eigenvalue={eps[i]:.6f} eV")
print(f"Energy difference E(1)-E(0): {delta_E:.6f} eV")
print(f"Integral of eigenvalue: {integral:.6f} eV")
print(f"Energy slope at n=1/2: {slope:.6f} eV")
print(f"Energy difference minus half eigenvalue: {error*1e3:.4f} meV")
print(f"Curvature at n=0, 1/2, 1: {curvatures[0]:.5f}, "
      f"{curvatures[100]:.5f}, {curvatures[-1]:.5f} eV")
print(f"Third derivative at n=1/2: {third*1e3:.4f} meV")
print(f"Leading error E'''/24: {leading*1e3:.4f} meV")
print(f"Next error E^(5)/1920: {next_term*1e3:.5f} meV")
print(f"Error from curvature integral: {curvature_error*1e3:.4f} meV")
print(f"Curvature-range error bound: {bound*1e3:.4f} meV")
print(f"Third-derivative error bound: {third_bound*1e3:.4f} meV")
print(f"Error for transfer 0.50: {error_half*1e3:.5f} meV")
print(f"Error for transfer 0.25: {error_quarter*1e3:.5f} meV")
print(f"Measured error order: {order:.4f}")
print("Functional comparison, levels image-corrected:")
for a, s in zip(fractions, cases):
    print(f"a={a:.2f}: level={s['delta']-cell['alpha']:.5f} eV, "
          f"eps(1)-eps(0)={s['curvature']:.5f} eV, "
          f"error={s['error']*1e3:.4f} meV")
print(f"Shallow well {SHALLOW} eV: "
      f"level={shallow['delta']-shallow_cell['alpha']:.5f} eV, "
      f"error={shallow['error']*1e3:.4f} meV")
print(f"Main added-orbital rms radius at n=1: {cases[1]['radius']:.4f} nm")
print("Cell-size comparison, main functional:")
for i, length in enumerate(lengths):
    print(f"L={length:.0f} nm: raw={raw[i]:.5f}, "
          f"alpha={cells[i]['alpha']:.5f}, corrected={corrected[i]:.5f}, "
          f"half corrected={half_corrected[i]:.5f} eV")
print(f"Level change on 0.2 nm grid: {grid_change*1e3:.5f} meV")
print(f"Lattice coupling strength: {LATTICE} eV")
print(f"Lattice lowering of level: {relaxation*1e3:.3f} meV")
print(f"Relaxed half-occupation error: {relaxed_error*1e3:.4f} meV")
print(f"Correlated reference level, 8 nm cell: {ci_level:.5f} eV")
print(f"Correlation shift from a=1: {(ci_level-hf_level)*1e3:.3f} meV")
print(f"Reference change, 22 to 37 orbitals: "
      f"{(ci_large-ci_small)*1e3:.4f} meV")
print(f"Two-band shift for {GAP} eV gap: {band_shift*1e3:.3f} meV")
print(f"Level shift, static constant in all terms: {static_shift*1e3:.3f} meV")
print(f"Spin entropy kT ln2 at {TEMPERATURE:.0f} K: {entropy*1e3:.3f} meV")
print("success")
```

It prints:

```
Inputs: mass 0.5 m_e; screening length 4.0 nm
Environment constant: fast 1.5, static 2.5
Well depth 1.2 eV, width 0.7 nm; core 0.3 nm
Main cell side 8.0 nm; grid spacing 0.25 nm
Main self-interaction removal a = 0.5
Main raw-cell results, before image correction:
n=0.00: E=-1.047110 eV, eigenvalue=-0.698336 eV
n=0.25: E=-1.221419 eV, eigenvalue=-0.696261 eV
n=0.50: E=-1.395307 eV, eigenvalue=-0.694985 eV
n=0.75: E=-1.568981 eV, eigenvalue=-0.694548 eV
n=1.00: E=-1.742655 eV, eigenvalue=-0.694997 eV
Energy difference E(1)-E(0): -0.695545 eV
Integral of eigenvalue: -0.695545 eV
Energy slope at n=1/2: -0.694986 eV
Energy difference minus half eigenvalue: -0.5596 meV
Curvature at n=0, 1/2, 1: 0.00986, 0.00345, -0.00365 eV
Third derivative at n=1/2: -13.3966 meV
Leading error E'''/24: -0.5582 meV
Next error E^(5)/1920: -0.00136 meV
Error from curvature integral: -0.5596 meV
Curvature-range error bound: 1.6887 meV
Third-derivative error bound: 0.6327 meV
Error for transfer 0.50: -0.06982 meV
Error for transfer 0.25: -0.00872 meV
Measured error order: 3.0007
Functional comparison, levels image-corrected:
a=0.25: level=-0.46583 eV, eps(1)-eps(0)=0.16046 eV, error=-1.1252 meV
a=0.50: level=-0.54228 eV, eps(1)-eps(0)=0.00334 eV, error=-0.5596 meV
a=0.75: level=-0.61975 eV, eps(1)-eps(0)=-0.15659 eV, error=-0.2633 meV
a=1.00: level=-0.69821 eV, eps(1)-eps(0)=-0.31921 eV, error=-0.2192 meV
Shallow well 0.9 eV: level=-0.33867 eV, error=-0.7408 meV
Main added-orbital rms radius at n=1: 0.6022 nm
Cell-size comparison, main functional:
L=8 nm: raw=-0.69554, alpha=-0.15327, corrected=-0.54228, half corrected=-0.54172 eV
L=12 nm: raw=-0.65771, alpha=-0.11506, corrected=-0.54265, half corrected=-0.54207 eV
L=16 nm: raw=-0.63499, alpha=-0.09223, corrected=-0.54275, half corrected=-0.54217 eV
Level change on 0.2 nm grid: -0.00001 meV
Lattice coupling strength: 0.2 eV
Lattice lowering of level: 51.245 meV
Relaxed half-occupation error: -0.0611 meV
Correlated reference level, 8 nm cell: -0.71136 eV
Correlation shift from a=1: -13.150 meV
Reference change, 22 to 37 orbitals: -0.3629 meV
Two-band shift for 2.0 eV gap: -22.467 meV
Level shift, static constant in all terms: -32.389 meV
Spin entropy kT ln2 at 300 K: 17.919 meV
success
```
